# Why SF6 Holds Its First Fluorine More Tightly Than SF5: verification in Python

```python
# Result under test: removing F from SF6 costs much more than removing F from
# SF5, because the second removal lets two electrons pair up on sulfur.
# D(n) = E(SF(n-1)) + E(F) - E(SFn), electronic energies, rough structures.
# Frozen SF4: the four fluorines stay where they were inside SF5.
# Pairing energy: triplet minus singlet energy of frozen SF4.
# Level: MP2 with frozen core, def2-SVP basis, density fitting.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KJ = const.e * const.N_A / 1000.0


def make_mol(xyz, spin, basis="def2-svp", first="S"):
    """Molecule with the named first atom, then fluorines; angstrom."""
    names = [first] + ["F"] * (len(xyz) - 1)
    atoms = [(s, tuple(p)) for s, p in zip(names, xyz)]
    return gto.M(atom=atoms, unit="Angstrom", basis=basis, spin=spin,
                 verbose=0)


def run_scf(mol, dm=None):
    mf = (scf.UHF(mol) if mol.spin else scf.RHF(mol)).density_fit()
    mf.conv_tol = 1e-7
    mf.max_cycle = 80
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


def core_count(mol):
    return sum(5 if mol.atom_symbol(i) == "S" else 1 for i in range(mol.natm))


def mp2_total(mf):
    """Second-order energy from the density-fitted three-index integrals."""
    ncore = core_count(mf.mol)
    restricted = np.ndim(mf.mo_coeff) == 2
    if restricted:
        sets = [(mf.mo_coeff, mf.mo_energy, mf.mo_occ)]
    else:
        sets = [(mf.mo_coeff[k], mf.mo_energy[k], mf.mo_occ[k])
                for k in (0, 1)]
    three = np.vstack([lib.unpack_tril(np.array(block))
                       for block in mf.with_df.loop()])
    data = []
    for c, e, occ in sets:
        filled = occ > 0
        co, cv = c[:, filled][:, ncore:], c[:, ~filled]
        half = np.tensordot(three, co, axes=(2, 0))
        lia = np.einsum("Lpi,pa->Lia", half, cv, optimize=True)
        data.append((lia, e[filled][ncore:], e[~filled]))

    def pair_sum(one, two, direct, exchange):
        b1, o1, v1 = one
        b2, o2, v2 = two
        flat = b2.reshape(b2.shape[0], -1)
        total = 0.0
        for i in range(len(o1)):
            g = (b1[:, i, :].T @ flat).reshape(len(v1), len(o2), len(v2))
            den = (o1[i] + o2[None, :, None] - v1[:, None, None]
                   - v2[None, None, :])
            top = direct * g
            if exchange:
                top = top - exchange * g.transpose(2, 1, 0)
            total += np.sum(g * top / den)
        return total

    if restricted:
        return mf.e_tot + pair_sum(data[0], data[0], 2.0, 1.0)
    return (mf.e_tot + pair_sum(data[0], data[1], 1.0, 0.0)
            + pair_sum(data[0], data[0], 0.5, 0.5)
            + pair_sum(data[1], data[1], 0.5, 0.5))


def frontier(mf):
    """Atom shares and S-F overlap population of the frontier orbital:
    singly occupied natural orbital of a radical, HOMO of a closed shell."""
    s = mf.get_ovlp()
    if np.ndim(mf.mo_coeff) == 2:
        c = mf.mo_coeff[:, np.where(mf.mo_occ > 0)[0][-1]]
    else:
        w, v = np.linalg.eigh(s)
        root, inv = (v * np.sqrt(w)) @ v.T, (v / np.sqrt(w)) @ v.T
        dm = np.array(mf.make_rdm1())
        occ, nat = np.linalg.eigh(root @ (dm[0] + dm[1]) @ root)
        c = inv @ nat[:, np.argmin(abs(occ - 1.0))]
    weights = c[:, None] * s * c[None, :]
    cuts = mf.mol.aoslice_by_atom()[:, 2:4]
    pop = np.array([[weights[a:b, p:q].sum() for p, q in cuts]
                    for a, b in cuts])
    return pop.sum(axis=1), 2 * pop[0, 1:].sum()


def bond(length, x, y, z):
    v = np.array([x, y, z], float)
    return length * v / np.linalg.norm(v)


# Rough typical structures in angstrom, sulfur first; inputs, not results.
rad = np.pi / 180
origin = np.zeros(3)
atom = np.zeros((1, 3))
tilt = np.tan(1.5 * rad)
geom = {
    6: [origin] + [bond(1.57, *p) for p in
                   [(0, 0, 1), (0, 0, -1), (1, 0, 0), (-1, 0, 0),
                    (0, 1, 0), (0, -1, 0)]],
    5: [origin, bond(1.55, 0, 0, 1)] +
       [bond(1.61, a, b, -tilt) for a, b in
        [(1, 0), (-1, 0), (0, 1), (0, -1)]],
    4: [origin] +
       [bond(1.56, q * np.sin(51 * rad), 0, np.cos(51 * rad))
        for q in (1, -1)] +
       [bond(1.65, 0, q, np.tan(4 * rad)) for q in (1, -1)],
    3: [origin, bond(1.58, 1, 0, 0)] +
       [bond(1.68, np.cos(87 * rad),
             q * np.sin(87 * rad) * np.cos(8 * rad),
             np.sin(87 * rad) * np.sin(8 * rad)) for q in (1, -1)],
    2: [origin] + [bond(1.61, q * np.sin(49 * rad), 0, np.cos(49 * rad))
                   for q in (1, -1)],
    1: [origin, bond(1.62, 0, 0, 1)],
}
geom = {n: np.array(xyz) for n, xyz in geom.items()}

print("Level: MP2/def2-SVP at rough input structures")
fields, hf, e2, excess = {}, {}, {}, {}
for n in range(6, 0, -1):
    fields[n] = run_scf(make_mol(geom[n], n % 2))
    hf[n], e2[n] = fields[n].e_tot, mp2_total(fields[n])
    if n % 2:
        excess["SF%d" % n] = fields[n].spin_square()[0] - 0.75
    r = np.linalg.norm(geom[n][1:], axis=1)
    print("SF%d input S-F lengths: %.2f to %.2f angstrom"
          % (n, r.min(), r.max()), flush=True)
sulfur = run_scf(make_mol(atom, 2))
hf[0], e2[0] = sulfur.e_tot, mp2_total(sulfur)
fluorine = run_scf(make_mol(atom, 1, first="F"))
hf_f, e2_f = fluorine.e_tot, mp2_total(fluorine)

cost = {n: (e2[n - 1] + e2_f - e2[n]) * EV for n in range(1, 7)}
cost_hf = {n: (hf[n - 1] + hf_f - hf[n]) * EV for n in range(1, 7)}
gap, gap_hf = cost[6] - cost[5], cost_hf[6] - cost_hf[5]
for n in range(6, 0, -1):
    print("D(%d): MP2 %.2f eV, HF %.2f eV" % (n, cost[n], cost_hf[n]))
print("D(6) = %.0f kJ/mol, D(5) = %.0f kJ/mol"
      % (cost[6] * KJ, cost[5] * KJ))
print("gap D(6)-D(5): MP2 %.2f eV, HF %.2f eV" % (gap, gap_hf))
print("gap D(6)-D(5): MP2 %.0f kJ/mol" % (gap * KJ), flush=True)

# SF4 frozen as inside SF5, after loss of a basal fluorine.
singlet = run_scf(make_mol(geom[5][:-1], 0))
frozen4 = mp2_total(singlet)
nocc = int(round(singlet.mo_occ.sum() / 2))
promoted = np.array([singlet.mo_coeff[:, :k] @ singlet.mo_coeff[:, :k].T
                     for k in (nocc + 1, nocc - 1)])
triplet = run_scf(make_mol(geom[5][:-1], 2), dm=promoted)
frozen4_triplet = mp2_total(triplet)
excess["triplet SF4"] = triplet.spin_square()[0] - 2.0
cost5_frozen = (frozen4 + e2_f - e2[5]) * EV
cost5_triplet = (frozen4_triplet + e2_f - e2[5]) * EV
relax4 = (frozen4 - e2[4]) * EV
pairing = (frozen4_triplet - frozen4) * EV
print("SF5 -> frozen singlet SF4 + F: %.2f eV" % cost5_frozen)
print("SF5 -> frozen triplet SF4 + F: %.2f eV" % cost5_triplet)
print("relaxation energy of SF4: %.2f eV" % relax4)
print("gap minus SF4 relaxation: %.2f eV" % (gap - relax4))
print("pairing (triplet-singlet) energy, SF4: %.2f eV" % pairing)

orbital = {n: frontier(fields[n]) for n in (6, 5, 4)}
for n in (6, 5, 4):
    share, overlap = orbital[n]
    print("SF%d frontier orbital: S share %.2f, largest F share %.2f"
          % (n, share[0], share[1:].max()))
    print("SF%d frontier S-F overlap population: %.2f" % (n, overlap))
for label, value in excess.items():
    print("excess <S^2>/hbar^2, %s: %.3f" % (label, value), flush=True)

# Independent integrals and codes, CCSD(T) and a larger basis: SF -> S + F.
plain_mp2, plain_cc, big = [], [], []
for xyz, spin, first in ((atom, 2, "S"), (atom, 1, "F"), (geom[1], 1, "S")):
    mol = make_mol(xyz, spin, first=first)
    mf = scf.UHF(mol).run(conv_tol=1e-9)
    assert mf.converged
    plain_mp2.append(mp.MP2(mf, frozen=core_count(mol)).run().e_tot)
    solver = cc.CCSD(mf, frozen=core_count(mol)).run()
    assert solver.converged
    plain_cc.append(solver.e_tot + solver.ccsd_t())
    big.append(mp2_total(run_scf(make_mol(xyz, spin, "def2-tzvp", first))))
cost1_plain, cost1_cc, cost1_big = [
    (e[0] + e[1] - e[2]) * EV for e in (plain_mp2, plain_cc, big)]
print("D(1), conventional MP2: %.3f eV" % cost1_plain)
print("D(1), density-fitted MP2: %.3f eV" % cost[1])
print("D(1), CCSD(T)/def2-SVP: %.2f eV" % cost1_cc)
print("D(1), MP2/def2-TZVP: %.2f eV" % cost1_big, flush=True)

# Sensitivity of the gap to the assumed bond lengths.
longer = {n: mp2_total(run_scf(make_mol(geom[n] * 1.02, n % 2),
                              dm=np.array(fields[n].make_rdm1())))
          for n in (6, 5, 4)}
gap_longer = (2 * longer[5] - longer[6] - longer[4]) * EV
print("gap with all bonds 2%% longer: %.2f eV" % gap_longer)


def rough_zero_point(n):
    """Half the sum of mode energies for rough S-F and F...F springs."""
    xyz, size = geom[n] / BOHR, 3 * (n + 1)
    h = np.zeros((size, size))
    for i in range(n + 1):
        for j in range(i + 1, n + 1):
            u = (xyz[i] - xyz[j]) / np.linalg.norm(xyz[i] - xyz[j])
            b = np.zeros(size)
            b[3 * i:3 * i + 3], b[3 * j:3 * j + 3] = u, -u
            h += (0.25 if i == 0 else 0.03) * np.outer(b, b)
    mass = fields[n].mol.atom_mass_list(isotope_avg=True)
    mass = np.repeat(mass * const.atomic_mass / const.m_e, 3)
    w2 = np.linalg.eigvalsh(h / np.sqrt(np.outer(mass, mass)))
    return 0.5 * np.sqrt(w2[w2 > 1e-10]).sum() * EV


zpe = {n: rough_zero_point(n) for n in (6, 5, 4)}
zpe_gap = 2 * zpe[5] - zpe[6] - zpe[4]
print("rough zero-point energy: SF6 %.2f, SF5 %.2f, SF4 %.2f eV"
      % (zpe[6], zpe[5], zpe[4]))
print("rough zero-point change of gap: %.2f eV" % zpe_gap)
print("thermal energy kT at 400 K: %.3f eV" % (const.k * 400 / const.e),
      flush=True)

# The main claim, with and without correlation.
assert gap > 1.0 and gap_hf > 1.0
# Closed-shell parents cost more than their radical neighbours; the contrast
# is much smaller between SF2 and SF, where the chain ends in triplet S.
for even, odd in ((6, 5), (4, 5), (4, 3), (2, 3)):
    assert cost[even] > cost[odd] + 0.5
assert abs(cost[2] - cost[1]) < 0.5 * gap
# Loss of a basal fluorine: most of the gap remains without SF4 relaxation,
# and the pairing energy of the frozen fragment exceeds half the gap.
assert gap - relax4 > 0.5 * gap
assert pairing > 0.5 * gap
# Frontier electrons: on fluorine in SF6; in SF5 and SF4 sulfur has the
# largest share of any atom.
assert orbital[6][0][0] < 0.2
for n in (5, 4):
    assert orbital[n][0][0] > orbital[n][0][1:].max()
assert orbital[5][1] < 0
assert max(abs(v) for v in excess.values()) < 0.1
# Density fitting error must be small on the scale of the energies quoted.
assert abs(cost1_plain - cost[1]) < 0.02
# Sized neglected effects together stay well below the gap.
neglected = (abs(zpe_gap) + abs(cost1_cc - cost1_plain)
             + abs(cost1_big - cost[1]) + abs(gap_longer - gap))
assert neglected < 0.5 * gap
print("all good")
```

Running it gives:

```
Level: MP2/def2-SVP at rough input structures
SF6 input S-F lengths: 1.57 to 1.57 angstrom
SF5 input S-F lengths: 1.55 to 1.61 angstrom
SF4 input S-F lengths: 1.56 to 1.65 angstrom
SF3 input S-F lengths: 1.58 to 1.68 angstrom
SF2 input S-F lengths: 1.61 to 1.61 angstrom
SF1 input S-F lengths: 1.62 to 1.62 angstrom
D(6): MP2 4.48 eV, HF 2.86 eV
D(5): MP2 1.61 eV, HF 0.32 eV
D(4): MP2 3.78 eV, HF 2.07 eV
D(3): MP2 1.97 eV, HF 0.30 eV
D(2): MP2 3.48 eV, HF 1.55 eV
D(1): MP2 3.08 eV, HF 1.17 eV
D(6) = 432 kJ/mol, D(5) = 155 kJ/mol
gap D(6)-D(5): MP2 2.87 eV, HF 2.54 eV
gap D(6)-D(5): MP2 277 kJ/mol
SF5 -> frozen singlet SF4 + F: 1.87 eV
SF5 -> frozen triplet SF4 + F: 5.97 eV
relaxation energy of SF4: 0.26 eV
gap minus SF4 relaxation: 2.61 eV
pairing (triplet-singlet) energy, SF4: 4.11 eV
SF6 frontier orbital: S share 0.00, largest F share 0.25
SF6 frontier S-F overlap population: -0.00
SF5 frontier orbital: S share 0.71, largest F share 0.07
SF5 frontier S-F overlap population: -0.96
SF4 frontier orbital: S share 0.50, largest F share 0.22
SF4 frontier S-F overlap population: -0.49
excess <S^2>/hbar^2, SF5: 0.015
excess <S^2>/hbar^2, SF3: 0.022
excess <S^2>/hbar^2, SF1: 0.010
excess <S^2>/hbar^2, triplet SF4: 0.024
D(1), conventional MP2: 3.079 eV
D(1), density-fitted MP2: 3.077 eV
D(1), CCSD(T)/def2-SVP: 2.88 eV
D(1), MP2/def2-TZVP: 3.61 eV
gap with all bonds 2% longer: 2.93 eV
rough zero-point energy: SF6 0.44, SF5 0.35, SF4 0.26 eV
rough zero-point change of gap: -0.01 eV
thermal energy kT at 400 K: 0.034 eV
all good
```
